\section*{Gate capacitance from linear response or differences of gate charge}

\section{What the setting decides}

A Schr\"odinger--Poisson calculation gives the gate charge $Q$ at a gate voltage $V$. The quasi-static capacitance $C=dQ/dV$ can then be obtained by differencing two converged charges, or by linearizing the equations at one converged bias. The choice matters because a self-consistent iteration stops before its error is zero.

Dimensions and symmetry fix how that error enters a difference. Let the two charges carry independent errors of zero mean and standard deviation $\eta$. The central difference
\begin{equation}
 C_\Delta=\frac{Q(V+\Delta)-Q(V-\Delta)}{2\Delta}
\end{equation}
is unchanged by $\Delta\to-\Delta$, so its truncation error has no term linear in $\Delta$ and begins with $Q'''\Delta^2$. If $Q'''\ne0$ and this term dominates truncation, the best step depends only on $\eta$ (a charge) and $|Q'''|$ (a charge per cubed voltage). The one voltage and the one capacitance they can form are
\begin{equation}
 \Delta_*\propto\left(\frac{\eta}{|Q'''|}\right)^{1/3},\qquad
 \text{smallest error}\propto\eta^{2/3}|Q'''|^{1/3}.
\end{equation}
A capacitance computed by linearization has no step. Its error is proportional to the first power of the error in the potential. Tightening convergence a hundredfold therefore gains about 100 for linearization and $100^{2/3}\approx22$ for the best difference.

\section{The equations being linearized}

Consider an undoped film between two gates tied to the same voltage. Source and drain are grounded and supply electrons without delay, so the Fermi level stays at zero. Holes are left out and electrons interact through the mean electrostatic potential (Hartree level). Lengths are in nm, energies in eV and potentials in V, which suit a device better than atomic units. Charge is counted in elementary charges per area, so that $e=1$ in the equations. Capacitances are per sheet area and count both gates.

Integrate Poisson's equation over the cell around mesh node $k$, with spacing $h$ and permittivity $\epsilon_{k\pm1/2}$ on the adjoining links. With $N_k$ electrons per area in the cell,
\begin{equation}
 \frac{\epsilon_{k-1/2}}h(\phi_k-\phi_{k-1})
 +\frac{\epsilon_{k+1/2}}h(\phi_k-\phi_{k+1})=-N_k .
\end{equation}
At the two end nodes one neighbour is a gate, with potential $V$. Moving those known terms into a vector $b$, whose two nonzero entries are $\epsilon_{\rm ox}/h$, gives
\begin{equation}
 A\phi-bV+N(\phi)=0. \label{poisson}
\end{equation}
By Gauss's law the gate charge is the flux through the end links:
\begin{equation}
 Q=\mathbf1^Tb\,V-b^T\phi, \label{flux}
\end{equation}
where $\mathbf1$ has all entries one. In each row of $A$ the entries sum to zero, except at the ends, where the missing gate neighbour leaves $\epsilon_{\rm ox}/h$. Hence $A\mathbf1=b$. Summing (\ref{poisson}) over nodes then gives $Q=\sum_kN_k$: the gates balance the electrons.

The band edge in the film is $E_0-\phi$. For one valley family let $\psi_i(k)$ be real subband states, with $\sum_k\psi_i(k)\psi_j(k)=\delta_{ij}$, and $E_i$ their energies. Parabolic motion in the plane has a constant density of states $D$, spin and valleys included, so each subband holds
\begin{equation}
 F_i=D\int_{E_i}^{\infty}\!\frac{dE}{1+e^{E/k_BT}}
 =Dk_BT\ln\!\left(1+e^{-E_i/k_BT}\right),
\end{equation}
and $N_k=\sum_iF_i\psi_i(k)^2$. Families add.

\section{How the electrons respond}

A change $\delta\phi$ changes the Hamiltonian by $-\delta\phi$. Define $M_{ij}=\sum_l\psi_i(l)\psi_j(l)\,\delta\phi_l$. First-order perturbation theory gives
\begin{equation}
 \delta E_i=-M_{ii},\qquad
 \delta\psi_i=-\sum_{j\ne i}\frac{M_{ij}}{E_i-E_j}\psi_j .
\end{equation}
With $dF/dE=-Df(E)$, where $f$ is the Fermi function, the density changes by
\begin{equation}
 \delta N_k=\sum_iDf(E_i)M_{ii}\psi_i(k)^2
 -2\sum_{i\ne j}\frac{F_iM_{ij}}{E_i-E_j}\psi_i(k)\psi_j(k).
\end{equation}
In the double sum, exchange the names $i,j$ and average the two expressions. The denominator changes sign while $M_{ij}$ does not, so $2F_i$ becomes $F_i-F_j$. Thus $\delta N=K\delta\phi$ with
\begin{align}
 K_{kl}&=\sum_{ij}w_{ij}\psi_i(k)\psi_j(k)\psi_i(l)\psi_j(l),\label{K}\\
 w_{ij}&=-\frac{F_i-F_j}{E_i-E_j},\qquad w_{ii}=Df(E_i).
\end{align}
The diagonal value is also the limit for two coinciding levels, and should be used when the energy difference is too small to divide by safely. Terms $i=j$ refill rigid subbands; terms $i\ne j$ deform the wavefunctions. Pairs of empty states contribute nothing, but an occupied state must be paired with the empty ones too.

Formula (\ref{K}) was tested at 1.2 V in the example below, by changing the potential by a random vector with amplitude up to $10^{-5}$ V in both directions. The resulting density derivative agreed with $K$ to a relative $1.2\times10^{-9}$.

\section{Capacitance from one linear solve}

Differentiating (\ref{poisson}) gives $(A+K)\delta\phi=b\,\delta V$. Differentiating (\ref{flux}) and inserting $\delta\phi$ gives
\begin{equation}
 C=\mathbf1^Tb-b^T(A+K)^{-1}b. \label{C}
\end{equation}
This is the exact derivative of the discrete model's charge at its converged solution; mesh and physical approximations remain.

The inverse exists. For any nonzero $x$, $x^TAx$ is the sum over links of $\epsilon/h$ times the squared difference of $x$, with $x=0$ at the gates, and is positive. Also $x^TKx=\sum_{ij}w_{ij}M_{ij}(x)^2\ge0$, because $F$ falls with energy and so $w_{ij}\ge0$. It follows that $C$ is a minimum:
\begin{equation}
 C=\min_x\left[\mathbf1^Tb-2b^Tx+x^T(A+K)x\right]. \label{min}
\end{equation}
Setting the derivative to zero gives $(A+K)x=b$; substitution returns (\ref{C}).

Three consequences help in judging a result:
\begin{itemize}
\item Omitting $i\ne j$ lowers $x^TKx$, so rigid wavefunctions cannot raise $C$.
\item Take $x=0$ in the film and linear up to $1$ at each gate. If the wavefunctions vanish at and inside the oxide, the $K$ term is zero and the bracket equals the capacitance $C_{\rm ox}$ of the two oxides, so $C\le C_{\rm ox}$.
\item Take $x=\mathbf1$. Since $A\mathbf1=b$, the bracket becomes $\mathbf1^TK\mathbf1=\sum_iDf(E_i)$, summed over families. Hence $C$ cannot exceed the thermal density of states.
\end{itemize}
In the dilute limit $K\to0$, the minimizing $x$ tends to $A^{-1}b=\mathbf1$, and the last bound becomes an equality. There $Df(E_i)\to F_i/k_BT$, so, with $e$ restored, $C\to e^2\sum_kN_k/k_BT$.

Below threshold (\ref{C}) subtracts nearly equal numbers. Multiply $(A+K)\delta\phi=b\,\delta V$ by $\mathbf1^T$ and use $\mathbf1^TA=b^T$. Then $\mathbf1^Tb\,\delta V-b^T\delta\phi=\mathbf1^TK\delta\phi$, or
\begin{equation}
 C=\mathbf1^TK(A+K)^{-1}b. \label{Ccharge}
\end{equation}
This form avoids the subtraction and is preferable there.

\section{What incomplete convergence does}

\subsection{Linearization}

Let $\phi=\phi_*+\theta$, where $\phi_*$ is the solution and $\theta$ a small error. Write $u=(A+K)^{-1}b$. Since the change of an inverse is $\delta(X^{-1})=-X^{-1}\delta X\,X^{-1}$, equation (\ref{C}) gives
\begin{equation}
 \delta C=u^T\delta K\,u .
\end{equation}
To leading order $\delta K$ is linear in $\theta$, and so is the error of $C$.

The matrix $A+K$ also removes most of $\theta$. The left side of (\ref{poisson}), evaluated at $\phi$, is $(A+K)\theta+O(\theta^2)$. A Newton step subtracts $(A+K)^{-1}$ times this residual and leaves an error of order $\theta^2$. Evaluating $K$ and $C$ again after that step gives a capacitance with a second-order error.

\subsection{Differences}

Let the charges have errors $\xi_+$ and $\xi_-$. Taylor expansion gives
\begin{equation}
 C_\Delta-C=\frac{Q'''\Delta^2}{6}+\frac{\xi_+-\xi_-}{2\Delta}+O(\Delta^4).
\end{equation}
For independent errors of zero mean, the cross term averages to zero and $\langle(\xi_+-\xi_-)^2\rangle=2\eta^2$. With $a=|Q'''|/6$, the mean square error is
\begin{equation}
 S=a^2\Delta^4+\frac{\eta^2}{2\Delta^2}. \label{noise}
\end{equation}
Setting $dS/d\Delta=4a^2\Delta^3-\eta^2/\Delta^3=0$ gives $\Delta_*^3=\eta/(2a)$. At that point $\eta^2=4a^2\Delta_*^6$, so $S=3a^2\Delta_*^4$. Therefore
\begin{equation}
 \Delta_*=\left(\frac{3\eta}{|Q'''|}\right)^{1/3},\quad
 \sqrt{S_*}=\frac{\sqrt3}{6}|Q'''|\Delta_*^2
 =\frac{3^{1/6}}2\eta^{2/3}|Q'''|^{1/3}. \label{best}
\end{equation}
These formulas fail where $Q'''$ vanishes, as at an extremum of $dC/dV$, and where higher derivatives matter across the step. If the errors have correlation $\rho$, then $\eta^2$ in (\ref{noise}) is multiplied by $1-\rho$. An error common to both charges cancels.

\section{A worked case}

The film is 6 nm thick, with 2 nm of oxide on each side, at 300 K. Relative permittivities are 11.7 and 3.9, and $E_0=0.5$ eV. The wavefunctions vanish at the oxide. Two valleys have mass 0.92 across the film and density-of-states mass 0.19; four have 0.19 and 0.42, in free-electron masses. The mesh is 0.1 nm and $C_{\rm ox}=3.453\ \mu$F/cm$^2$.

\begin{center}
\begin{tabular}{ccc}
$V$ (V) & electrons (cm$^{-2}$) & $C$ ($\mu$F/cm$^2$)\\
0.40 & $9.41\times10^{10}$ & 0.479\\
0.55 & $1.43\times10^{12}$ & 2.069\\
0.80 & $5.14\times10^{12}$ & 2.550\\
1.20 & $1.18\times10^{13}$ & 2.754
\end{tabular}
\end{center}

All values lie below $C_{\rm ox}$. At 0.20 V the ratio $Ck_BT/(e^2\sum_kN_k)$ is 0.9999, as the dilute limit requires. At the four tabulated biases, tightly converged charges were differenced with steps of 4 and 2 mV, and the two slopes combined to cancel the $\Delta^2$ error. The results agree with (\ref{C}) within a relative $3.1\times10^{-7}$. Differencing is thus accurate when its charges are well converged.

For the noise study at 0.55 V, a half-damped iteration was stopped when its largest update fell below $10^{-4}$ V. Its approximate Jacobian replaced $K$ by the diagonal matrix $L$ of its row sums. Forty starting potentials were drawn at random, uniformly about the solution, along the difference between the solutions at 0.65 and 0.45 V. This is a controlled source of independent errors, not a model of every code. The charge noise was $\eta=5.205\times10^{-3}\ \mu$C/cm$^2$, and $Q'''=-49.3\ \mu$F/(cm$^2$V$^2$). Equation (\ref{best}) gives
\begin{align}
 \Delta_*&=\left(\frac{3\times5.205\times10^{-3}}{49.3}\right)^{1/3}{\rm V}
 =68\ {\rm mV},\\
 \frac{\sqrt{S_*}}C&=\frac{\sqrt3}{6}\,
 \frac{49.3\times(0.0682)^2}{2.069}=3.2\%.
\end{align}
The measured root-mean-square errors, relative to the converged $C$, follow (\ref{noise}):
\begin{center}
\begin{tabular}{ccc}
step (mV) & measured (\%) & predicted (\%)\\
13.6 & 13.4 & 13.0\\
34.1 & 5.6 & 5.2\\
68.2 & 3.2 & 3.2\\
136.3 & 8.0 & 7.5
\end{tabular}
\end{center}

Linearization at the same imperfect potentials has an error of 0.021\%, smaller than the best difference by a factor of 153. One Newton step reduces it to $9\times10^{-6}$\%. With the threshold at $10^{-6}$ V, the best difference has an error of 0.146\% and linearization $2.1\times10^{-4}$\%, a ratio of 690. Between the two thresholds the errors scale as $\eta^{0.66}$ and $\eta^{0.99}$, close to the predicted powers $2/3$ and 1.

\subsection{Why this charge noise is large}

The factor 153 belongs to this way of starting and of reading the charge. One damped step changes the error to
\begin{equation}
 \theta'=\theta-\tfrac12(A+L)^{-1}(A+K)\theta .
\end{equation}
If $\theta$ is constant across the film, $K\theta=L\theta$ and $\theta'=\theta/2$. The starting errors are not constant there, but they are nearly halved too. Being differences between solutions at different gate voltages, they are to first order multiples of $u=(A+K)^{-1}b$. The step subtracts half the same multiple of $(A+L)^{-1}b$, and replacing $K$ by $L$ changes $b^Tu=\mathbf1^Tb-C$ by only 0.3\% of $C$ at 0.55 V. The last update then nearly equals the remaining error, whose maximum lies between half the threshold and the threshold. That maximum sits beside the gates, because the starting potentials belong to other gate voltages.

The flux formula multiplies the error there by $\mathbf1^Tb=C_{\rm ox}t_{\rm ox}/h$, with $t_{\rm ox}$ the thickness of one oxide. Here this is $3.453\times20=69\ \mu$F/cm$^2$. The expected charge error is therefore between $3.5\times10^{-3}$ and $6.9\times10^{-3}\ \mu$C/cm$^2$, which contains the measured $\eta$.

An error falling linearly to zero at the gates would be multiplied by $C_{\rm ox}$ alone. For a surface error of $10^{-4}$ V, $\eta$ would be about 15 times smaller and the best difference error about $15^{2/3}\approx6$ times smaller, near 0.5\%. Linearization would probably keep an advantage of order ten; this is an estimate, not a computed case.

Correlation matters even more. When both biases used the same starting offsets, the error at the 13.6 mV step fell from 13.4\% to 0.076\%. Truncation alone accounts for $49.3\times(0.01363)^2/(6\times2.069)=0.074$\%, so the noise had almost cancelled. This needs both runs to stop after the same number of iterations. For the rare offsets where one run takes a step more, the charges differ in error by half the threshold times 69 $\mu$F/cm$^2$, and the error at this step is about 6\%.

\section{Choosing the setting}

\paragraph{Use linear response} when the full $K$ is available, above all for derivatives of $C$ or for charges with uncontrolled stopping errors. It needs one converged bias, while a central difference needs two more. In this example a damped run at 0.55 V took about 9 iterations at the looser threshold and 16 at the tighter one. Forming $K$ has its own cost, which was not timed.

\paragraph{Do not replace the response in the final solve} by the approximation that served to converge the potential, unless its bias is acceptable. At 1.2 V rigid wavefunctions change $C$ by $-1.4$\%, and the diagonal matrix $L$ by $+1.1$\%. At 0.55 V the changes are $-0.2$\% and $+0.3$\%. Tighter convergence does not remove them.

\paragraph{If differences are the only option,} measure $\eta$ by restarting one bias from different potentials, estimate $Q'''$, and take the step from (\ref{best}). Better, converge the charges tightly, or start both biases with equal offsets and stop them alike. Before reading the flux, make the potential satisfy Poisson's equation in the oxide with the present gate voltage.

\paragraph{Check that the response matches the model.} If the Hamiltonian also contains a density-dependent potential $v(N)$ with derivative matrix $G=\partial v/\partial N$, then $\delta N=K(\delta\phi-G\delta N)$. Solving for $\delta N$ shows that $K$ must be replaced by $(1+KG)^{-1}K$, provided the inverse exists. The bounds derived from (\ref{min}) then need not hold. At zero temperature $f$ is a step, so $C$ can jump where a subband begins to fill, and neither the Taylor expansion nor the linearization holds at that point.

\section{Accuracy against a real transistor}

The parameters are rough values for a silicon nanosheet with silicon dioxide. Advanced logic devices use gate stacks electrically equivalent to roughly 1 nm of oxide, so the 2 nm here is thick and $C_{\rm ox}$ correspondingly low. At 1.2 V, letting the wavefunctions enter the oxide raises $C$ by 1.7\%, for an assumed barrier of 3.1 eV and an electron mass of 0.5 in the oxide; a mass of 0.3 lowers the rise to about 1.3\%. A rough estimate of exchange from the peak density adds 1.4\%; solving self-consistently with a local exchange potential gives about 1.7\%, and about 2\% with a local correlation term included. Nonparabolic bands raise the density of states by a fraction of about $2\alpha$ times the kinetic energy, with $\alpha\approx0.5$ eV$^{-1}$. Using the height of the lowest level above the surface band edge, plus $k_BT$ for motion in the plane, gives 16\%, an upper figure, since most of that height is potential energy; the mean kinetic energy of the electrons gives about 8\%. If the whole excess of $1/C$ over $1/C_{\rm ox}$ were inversely proportional to the density of states, its share of $1-2.754/3.453=20$\% would move $C$ by about 3\%. This is a generous upper estimate: part of the excess comes from charge lying away from the oxide, and a larger density of states is also less completely filled. Raising the density of states by 16\% in the model and solving again moves $C$ by only 0.3\%. Sheet edges and interface traps were not sized. The oxide field is 2.7 MV/cm, below a rough breakdown field of 10 MV/cm. For an oxide mass of 0.5, tunnelling is roughly $10^{-3}$ to $10^{-2}$ A/cm$^2$ per gate; treated as a conductance (current divided by gate voltage), this leakage would exceed the charging current below a frequency between roughly 100 Hz and 1 kHz, so a slow measurement would not see $C$ alone. The current depends exponentially on the assumed oxide mass: 0.4 raises it and that frequency about tenfold, and 0.3 more than a hundredfold, to the order of 1 A/cm$^2$ and 100 kHz.

Halving the mesh spacing from 0.1 nm shifts $C$ at 1.2 V by 0.01\%. The model errors of one to two per cent from penetration and exchange exceed both that shift and the 0.02\% linearization error found at 0.55 V. Further convergence serves smooth curves and comparisons within the model, not agreement with a device. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
film 6.0 nm, oxide 2.0 nm each side, T 300.0 K, mesh 0.1 nm
permittivities 11.7, 3.9; band offset 0.5 eV
valleys (m_z, m_dos, count): [(0.92, 0.19, 2), (0.19, 0.42, 4)]
thermal energy kT: 25.852 meV
oxide capacitance, both gates: 3.4531 uF/cm2
response matrix, relative test error: 1.2e-09
V 0.40 V: electrons 9.4149e+10 /cm2, C 0.478845 uF/cm2
V 0.55 V: electrons 1.4294e+12 /cm2, C 2.069028 uF/cm2
V 0.80 V: electrons 5.1350e+12 /cm2, C 2.549617 uF/cm2
V 1.20 V: electrons 1.1798e+13 /cm2, C 2.753798 uF/cm2
largest relative gap to Richardson difference: 3.1e-07
V 0.20 V: C kT/(e^2 N): 0.999881
V 0.20 V: hole/electron ratio, estimate: 1.8e-09
V 0.55 V: C error, rigid waves -0.196 %, local response 0.309 %
V 1.20 V: C error, rigid waves -1.389 %, local response 1.072 %
V 0.55 V: gate charge: 0.229015 uC/cm2
V 0.55 V: third derivative of Q: -49.296 uF/(cm2 V2)
stop at 1e-04 V: mean iterations 9.1, charge noise 5.205e-03 uC/cm2
  predicted best step: 68.167 mV
  step 13.633 mV: difference error 13.4404 %, predicted 13.0476 %
  same step, equal starting offsets: 0.076349 %
  step 34.083 mV: difference error 5.6201 %, predicted 5.2393 %
  step 68.167 mV: difference error 3.2346 %, predicted 3.1960 %
  step 136.334 mV: difference error 8.0259 %, predicted 7.4952 %
  linearized C, rms error: 2.115e-02 %
  after one Newton step: 9.0e-06 %
  best difference error / linearized error: 152.94
stop at 1e-06 V: mean iterations 15.9, charge noise 4.860e-05 uC/cm2
  predicted best step: 14.354 mV
  step 14.354 mV: difference error 0.1460 %, predicted 0.1417 %
  linearized C, rms error: 2.116e-04 %
  after one Newton step: 9.3e-10 %
  best difference error / linearized error: 689.95
power of charge noise: difference 0.663, linearized 0.985
V 1.20 V: mesh shift of C, 0.1 to 0.05 nm -0.0099 %, 0.05 to 0.025 nm -0.0025 %
V 1.20 V: C change by oxide penetration: 1.658 %
V 1.20 V: oxide field: 2.737 MV/cm
V 1.20 V: tunnel current per gate, rough: 6.1e-03 A/cm2
V 1.20 V: leakage corner frequency, rough: 5.9e+02 Hz
V 1.20 V: exchange potential at peak, rough: -29 meV
V 1.20 V: C change by exchange, rough: 1.4 %
V 1.20 V: nonparabolic change of state density, rough: 16 %
\end{verbatim}
